# Elastic thermal stress in aluminium on silicon, and why films yield: verification in Python

```python
# RESULT UNDER TEST: a thin film bonded to a thick wafer and cooled by theta
# carries the elastic biaxial stress sigma = E/(1-nu)*(alpha_f-alpha_s)*theta.
# E, nu: film Young modulus and Poisson ratio; alpha_f, alpha_s: expansion
# coefficients of film and substrate; theta: positive temperature drop.
# Tension is positive. Also tested: onset of yield, dislocation estimate of
# film strength, and sizes of neglected effects. Material data are rough.
import itertools
import numpy as np
from scipy.integrate import dblquad, quad
from scipy.optimize import brentq, minimize_scalar

E, nu = 70.0e9, 0.35                  # Pa, dimensionless
alpha_f, alpha_s = 23.1e-6, 2.6e-6    # 1/K
theta, T_final, T_melt = 400.0, 293.0, 933.0  # K
h_film, h_wafer = 1.0e-6, 500.0e-6    # m
strength, hot_strength = 200.0e6, 50.0e6      # Pa, rough film strengths
lattice = 0.405e-9                   # m, aluminium cubic cell
burgers = lattice / np.sqrt(2)
shear = E / (2 * (1 + nu))
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
M = E / (1 - nu)
strain = (alpha_f - alpha_s) * theta
sigma = M * strain

# Elastic stress from the derivative of energy minimised over normal strain.
def energy(in_plane, normal):
    trace = 2 * in_plane + normal
    return (0.5 * lame * trace**2
            + shear * (2 * in_plane**2 + normal**2)) / 1e9

def relaxed(in_plane):
    return minimize_scalar(lambda z: energy(in_plane, z),
                           bracket=(-0.05, 0.05))

step = 1e-4
sigma_energy = 1e9 * (relaxed(strain + step).fun
                      - relaxed(strain - step).fun) / (4 * step)
normal_strain = -2 * nu * strain / (1 - nu)
assert abs(sigma_energy / sigma - 1) < 1e-6
assert abs(relaxed(strain).x - normal_strain) < 1e-6

# Biaxial modulus of a cubic crystal from the full stiffness tensor.
I3 = np.eye(3)

def cubic_tensor(c11, c12, c44):
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    C += c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                + np.einsum('il,jk->ijkl', I3, I3))
    for p in range(3):
        C[p, p, p, p] += c11 - c12 - 2 * c44
    return C

def tensor_modulus(C, direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    plane = I3 - np.outer(n, n)
    matrix = np.einsum('ijkl,j,l->ik', C, n, n)
    load = np.einsum('ijkl,j,kl->i', C, n, plane)
    a = np.linalg.solve(matrix, -load)
    eps = plane + 0.5 * (np.outer(a, n) + np.outer(n, a))
    stress = np.einsum('ijkl,kl->ij', C, eps)
    assert np.max(np.abs(stress @ n)) < 1e-6 * np.max(np.abs(stress))
    return 0.5 * np.sum(plane * stress)

c11, c12, c44 = 107e9, 61e9, 28e9    # Pa, aluminium
al = cubic_tensor(c11, c12, c44)
M100, M111 = tensor_modulus(al, (1, 0, 0)), tensor_modulus(al, (1, 1, 1))
bulk3 = c11 + 2 * c12
assert abs(M100 / (c11 + c12 - 2 * c12**2 / c11) - 1) < 1e-10
assert abs(M111 / (6 * c44 * bulk3 / (bulk3 + 4 * c44)) - 1) < 1e-10
iso = cubic_tensor(lame + 2 * shear, lame, shear)
assert abs(tensor_modulus(iso, (1, 2, 3)) / M - 1) < 1e-10
M_wafer = tensor_modulus(cubic_tensor(166e9, 64e9, 80e9), (1, 0, 0))

# Bending bilayer: integrate force and moment, then solve for equilibrium.
nodes, weights = np.polynomial.legendre.leggauss(4)
balance, load = np.zeros((2, 2)), np.zeros(2)
for low, high, modulus, misfit in (
        (-h_wafer / 2, h_wafer / 2, M_wafer, 0.0),
        (h_wafer / 2, h_wafer / 2 + h_film, M, strain)):
    for x, w in zip(nodes, weights):
        z = 0.5 * (low + high) + 0.5 * (high - low) * x
        # lengths are scaled by wafer thickness to condition the system
        basis = np.array([1.0, z / h_wafer])
        factor = modulus * w * 0.5 * (high - low)
        balance += factor * np.outer(basis, basis)
        load -= factor * misfit * basis
base, bend = np.linalg.solve(balance, load)
film_middle = (h_wafer + h_film) / (2 * h_wafer)
loss_exact = -(base + bend * film_middle) / strain
loss_formula = 4 * M * h_film / (M_wafer * h_wafer)
assert abs(loss_exact / loss_formula - 1) < 0.03  # thin-film expansion

# Incremental cooling with von Mises flow and no hardening.
cool_yield = strength / (M * (alpha_f - alpha_s))
plastic_final = strain - strength / M
plastic = np.zeros(3)
onset = None
for drop in np.arange(1.0, theta + 0.5):
    total = (alpha_f - alpha_s) * drop
    for _ in range(40):
        ex, ey = total - plastic[:2]
        stress = np.array([ex + nu * ey, ey + nu * ex, 0.0])
        stress *= E / (1 - nu**2)
        deviator = stress - stress.mean()
        mises = np.sqrt(1.5 * np.sum(deviator**2))
        if mises <= strength * (1 + 1e-10):
            break
        if onset is None:
            onset = drop
        plastic += 1.5 * deviator / mises * (mises - strength) / E
assert onset is not None and abs(onset - cool_yield) <= 1.0
assert abs(stress[0] / strength - 1) < 1e-8
assert abs(plastic[0] / plastic_final - 1) < 1e-7

# Work factor: Peach-Koehler work versus in-plane opening, all slip systems.
film_n = np.ones(3) / np.sqrt(3)
unit_stress = I3 - np.outer(film_n, film_n)
openings, schmids = [], []
for signs in itertools.product((-1, 1), repeat=2):
    n = np.array([1, *signs]) / np.sqrt(3)
    line = np.cross(film_n, n)
    sine = np.linalg.norm(line)
    if sine < 1e-8:
        continue
    across = np.cross(line / sine, film_n)
    for direction in itertools.product((-1, 0, 1), repeat=3):
        b = np.array(direction, float)
        if np.sum(np.abs(b)) != 2 or abs(b @ n) > 1e-8:
            continue
        b /= np.linalg.norm(b)
        resolved = abs(b @ unit_stress @ n)
        opening = abs(b @ across)
        assert abs(resolved / sine - opening) < 1e-12
        openings.append(opening)
        schmids.append(resolved)
opening, schmid = max(openings), max(schmids)
assert abs(opening - 1 / (2 * np.sqrt(3))) < 1e-12

# Edge-dislocation energy: integrate stress times strain over an annulus.
def line_energy(h):
    return shear * burgers**2 * np.log(h / burgers) / (4*np.pi*(1-nu))

def density_r2(angle, log_r):
    r = np.exp(log_r)
    D = shear * burgers / (2 * np.pi * (1 - nu))
    rr = -D * np.sin(angle) / r
    rt = D * np.cos(angle) / r
    s = np.array([[rr, rt, 0], [rt, rr, 0], [0, 0, 2 * nu * rr]])
    e = (1 + nu) / E * s - nu / E * np.trace(s) * I3
    return 0.5 * np.sum(s * e) * r**2 * 1e9

W_quad = dblquad(density_r2, np.log(burgers), np.log(h_film),
                 0, 2 * np.pi, epsabs=1e-8, epsrel=1e-8)[0] / 1e9
W = line_energy(h_film)
assert abs(W_quad / W - 1) < 1e-6

def critical_stress(h, factor=1.0):
    return factor * line_energy(h) / (h * opening * burgers)

sigma_c = critical_stress(h_film)
sigma_c2 = critical_stress(h_film, 2.0)
h_limit = brentq(lambda h: critical_stress(h) - sigma, 2e-9, 1e-6)
h_limit2 = brentq(lambda h: critical_stress(h, 2) - sigma, 2e-9, 1e-6)
assert sigma_c2 < sigma
assert schmid * sigma < shear / (2 * np.pi)

# Expansion varies linearly above the final temperature (rough slopes, K^-2).
slope_f, slope_s = 1.3e-8, 0.4e-8
strain_var = quad(lambda t: alpha_f + slope_f * t - alpha_s - slope_s * t,
                  0, theta)[0]
assert abs(strain_var - strain - (slope_f-slope_s)*theta**2/2) < 1e-12
strain_finite = (1 - alpha_s * theta) / (1 - alpha_f * theta) - 1

def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

show("Al Young modulus", E / 1e9, "GPa", 1)
show("Al Poisson ratio", nu, "", 2)
show("Al expansion", alpha_f * 1e6, "1e-6/K", 1)
show("Si expansion", alpha_s * 1e6, "1e-6/K", 1)
show("Temperature drop", theta, "K", 0)
show("Initial temperature", T_final + theta, "K", 0)
show("Final temperature", T_final, "K", 0)
show("Film thickness", h_film * 1e9, "nm", 0)
show("Wafer thickness", h_wafer * 1e6, "um", 0)
show("Free Al contraction", alpha_f * theta * 100, "%")
show("Free Si contraction", alpha_s * theta * 100, "%")
show("Elastic in-plane strain", strain * 100, "%")
show("Elastic normal strain", normal_strain * 100, "%")
show("Biaxial modulus", M / 1e9, "GPa", 1)
show("Elastic stress", sigma / 1e9, "GPa")
show("Elastic stress converted", sigma / 1e6, "MPa", 0)
show("Stress from energy derivative", sigma_energy / 1e9, "GPa")
show("Wrong uniaxial estimate", E * strain / 1e9, "GPa")
show("Stress per kelvin", sigma / theta / 1e6, "MPa/K")
show("Rough film strength", strength / 1e6, "MPa", 0)
show("Elastic stress / strength", sigma / strength, "", 2)
show("Cooling to yield", cool_yield, "K", 1)
show("First yielding 1-K step", onset, "K", 0)
show("Elastic strain at yield", strength / M * 100, "%")
show("Final plastic in-plane strain", plastic_final * 100, "%")
show("Rough hot strength", hot_strength / 1e6, "MPa", 0)
show("Cooling to yield if hot-soft", cool_yield*hot_strength/strength, "K", 1)
show("Initial T / Al melting T", (T_final + theta) / T_melt, "", 2)
show("Al shear modulus", shear / 1e9, "GPa", 1)
show("Largest Schmid factor", schmid, "")
show("Resolved elastic shear stress", schmid * sigma / 1e6, "MPa", 0)
show("Crude ideal shear strength", shear / (2*np.pi) / 1e9, "GPa", 1)
show("Burgers vector length", burgers * 1e9, "nm")
show("In-plane opening / Burgers length", opening, "")
show("Dislocation line energy", W * 1e9, "nJ/m")
show("Dislocation-motion stress", sigma_c / 1e6, "MPa", 1)
show("Same, doubled line energy", sigma_c2 / 1e6, "MPa", 1)
show("Thickness limit estimate", h_limit * 1e9, "nm", 1)
show("Same, doubled line energy", h_limit2 * 1e9, "nm", 1)
show("Si(100) biaxial modulus", M_wafer / 1e9, "GPa", 1)
show("Wafer-compliance loss, bilayer", loss_exact * 100, "%")
show("Wafer-compliance loss, formula", loss_formula * 100, "%")
show("Al(100) biaxial modulus", M100 / 1e9, "GPa", 1)
show("Al(111) biaxial modulus", M111 / 1e9, "GPa", 1)
show("Al(100) elastic stress", M100 * strain / 1e9, "GPa")
show("Al(111) elastic stress", M111 * strain / 1e9, "GPa")
show("Al expansion slope, rough", slope_f * 1e9, "1e-9/K^2", 1)
show("Si expansion slope, rough", slope_s * 1e9, "1e-9/K^2", 1)
show("Stress with varying expansion", M * strain_var / 1e9, "GPa")
show("Varying-expansion change", (strain_var/strain-1)*100, "%", 1)
show("Finite-strain misfit change", (strain_finite/strain-1)*100, "%", 1)
print("verified")
```

Output:

```
Al Young modulus: 70.0 GPa
Al Poisson ratio: 0.35
Al expansion: 23.1 1e-6/K
Si expansion: 2.6 1e-6/K
Temperature drop: 400 K
Initial temperature: 693 K
Final temperature: 293 K
Film thickness: 1000 nm
Wafer thickness: 500 um
Free Al contraction: 0.924 %
Free Si contraction: 0.104 %
Elastic in-plane strain: 0.820 %
Elastic normal strain: -0.883 %
Biaxial modulus: 107.7 GPa
Elastic stress: 0.883 GPa
Elastic stress converted: 883 MPa
Stress from energy derivative: 0.883 GPa
Wrong uniaxial estimate: 0.574 GPa
Stress per kelvin: 2.208 MPa/K
Rough film strength: 200 MPa
Elastic stress / strength: 4.42
Cooling to yield: 90.6 K
First yielding 1-K step: 91 K
Elastic strain at yield: 0.186 %
Final plastic in-plane strain: 0.634 %
Rough hot strength: 50 MPa
Cooling to yield if hot-soft: 22.6 K
Initial T / Al melting T: 0.74
Al shear modulus: 25.9 GPa
Largest Schmid factor: 0.272
Resolved elastic shear stress: 240 MPa
Crude ideal shear strength: 4.1 GPa
Burgers vector length: 0.286 nm
In-plane opening / Burgers length: 0.289
Dislocation line energy: 2.124 nJ/m
Dislocation-motion stress: 25.7 MPa
Same, doubled line energy: 51.4 MPa
Thickness limit estimate: 13.8 nm
Same, doubled line energy: 34.1 nm
Si(100) biaxial modulus: 180.7 GPa
Wafer-compliance loss, bilayer: 0.476 %
Wafer-compliance loss, formula: 0.477 %
Al(100) biaxial modulus: 98.4 GPa
Al(111) biaxial modulus: 112.8 GPa
Al(100) elastic stress: 0.807 GPa
Al(111) elastic stress: 0.925 GPa
Al expansion slope, rough: 13.0 1e-9/K^2
Si expansion slope, rough: 4.0 1e-9/K^2
Stress with varying expansion: 0.961 GPa
Varying-expansion change: 8.8 %
Finite-strain misfit change: 0.9 %
verified
```
